Margin notes on the quantum regression theorem and the emission spectrum

1. What "Markovian" has to mean

A system and a reservoir R evolve together under a time-independent Hamiltonian, with propagator U(τ) and joint state χ(t). The system's state is ρ = Tr_R χ. The operators A_i, B and C act on the system, and a time argument marks the Heisenberg picture. Two premises are needed.

(a) At the time t at which B and C act, χ(t) may be replaced by ρ(t) ⊗ ρ_R, with one fixed reservoir state ρ_R.

(b) For every ρ and τ ≥ 0, Tr_R[U(τ)(ρ ⊗ ρ_R)U†(τ)] = exp(Lτ)ρ, with a constant linear generator L. This is the master equation dρ/dt = Lρ.

Let the A_i form a closed set, so that for every state

d⟨A_i⟩/dt = Σ_j M_ij ⟨A_j⟩.  (1)

Constant terms are included by counting the identity among the A_j.

2. Why two times reduce to one propagation

Insert A_i(t+τ) = U†(t+τ)A_i U(t+τ), and likewise B(t) and C(t). Cycling the factors under the trace gives

⟨B(t)A_i(t+τ)C(t)⟩ = Tr[A_i U(τ) Cχ(t)B U†(τ)].  (2)

Thus C stands to the left of the state and B to its right. Premise (a) turns Cχ(t)B into Cρ(t)B ⊗ ρ_R.

3. Why the master equation applies to CρB

CρB need not be Hermitian or have unit trace, but it can be written

CρB = (1/4) Σ_u u (C + uB†)ρ(C + uB†)†,  u = 1, i, −1, −i.

On expanding, the other three products drop out because Σu = Σu² = 0. Each operator (C + uB†)ρ(C + uB†)† is positive, hence a multiple of a density operator. Both sides of (b) are linear, so (b) holds for CρB, and (2) becomes

⟨B(t)A_i(t+τ)C(t)⟩ = Tr[A_i exp(Lτ)(Cρ(t)B)].  (3)

4. Why the same matrix appears

Equation (1) says Tr[A_i LX] = Σ_j M_ij Tr[A_j X] for every density operator X. By linearity it extends to X = exp(Lτ)(CρB). Differentiating (3) therefore gives the quantum regression theorem,

d⟨B(t)A_i(t+τ)C(t)⟩/dτ = Σ_j M_ij ⟨B(t)A_j(t+τ)C(t)⟩,  τ ≥ 0.  (4)

The initial values are the one-time averages ⟨BA_iC⟩ at t. The restriction τ ≥ 0 is inherited from (b).

5. Why positive delays suffice for the spectrum

Take a two-level emitter with σ = |g⟩⟨e|, in the rotating-wave approximation and in the frame rotating at the laser frequency ω_L. Write Δ = ω − ω_L. The positive-frequency field at distance r is a free part plus the source part

E⁺ = K σ(t − r/c) exp[−iω_L(t − r/c)],

with K taken as constant over the emitted band. At a detector where the free field is in vacuum, the free part drops out of ⟨E⁻(t+τ)E⁺(t)⟩. In a stationary state the common delay r/c drops out too, and ⟨E⁻(t+τ)E⁺(t)⟩ = |K|² exp(iω_Lτ)G(τ), with

G(τ) = ⟨σ†(t+τ)σ(t)⟩.

By the Wiener–Khinchin theorem the spectrum, with |K|² removed, is

S(ω) = (1/2π) ∫ exp(−iΔτ)G(τ) dτ,

where integrals without limits run over the whole real axis. Stationarity gives G(−τ) = G(τ)*, so the negative half of the integral is the conjugate of the positive half:

S(ω) = (1/π) Re ∫₀^∞ exp(−iΔτ)G(τ) dτ.  (5)

Integrating the two-sided form over ω produces 2πδ(τ), so

∫ S(ω) dω = G(0) = ρ_ee.  (6)

6. The constant term in the Bloch equations

For resonant driving with Rabi frequency Ω and radiative decay rate γ, take

Lρ = −i(Ω/2)[σ + σ†, ρ] + γ(σρσ† − σ†σρ/2 − ρσ†σ/2).  (7)

The averages x, y, z of σ_x = σ + σ†, σ_y = i(σ − σ†) and σ_z = σ†σ − σσ† then obey

dx/dt = −γx/2,  dy/dt = −γy/2 − Ωz,  dz/dt = Ωy − γz − γ.

With N = γ² + 2Ω², the stationary values are x = 0, y = 2Ωγ/N and z = −γ²/N. Hence ρ_ee = Ω²/N and ⟨σ⟩ = −iΩγ/N.

Apply (4) with B = 1 and C = σ. The constant −γ multiplies the identity, so it becomes −γ⟨σ⟩. The differences

f_i(τ) = ⟨σ_i(t+τ)σ(t)⟩ − ⟨σ_i⟩⟨σ⟩

therefore obey the Bloch equations without the constant. From σ_xσ = σ†σ, σ_yσ = −iσ†σ and σ_zσ = −σ, they start at

f_x(0) = Ω²/N,  f_y(0) = −iΩ²(2Ω² − γ²)/N²,  f_z(0) = 2iΩ³γ/N².

Their Laplace transforms F_i(s) satisfy

(s + γ/2)F_x = f_x(0),
(s + γ/2)F_y + ΩF_z = f_y(0),
(s + γ)F_z − ΩF_y = f_z(0).

Since σ† = (σ_x + iσ_y)/2, the transform of G − |⟨σ⟩|² is F = (F_x + iF_y)/2. Eliminating F_z gives

F(s) = (ρ_ee/2) [1/(s + γ/2) + ((2Ω² − γ²)(s + γ) + 2Ω²γ)/(N Q(s))],

where Q(s) = (s + γ/2)(s + γ) + Ω². The constant part of G gives a delta function, so

S(ω) = |⟨σ⟩|² δ(Δ) + (1/π) Re F(iΔ).  (8)

The two areas, Ω²γ²/N² and 2Ω⁴/N², add to ρ_ee as (6) requires. The poles of F lie at s = −γ/2 and s = −3γ/4 ± i√(Ω² − γ²/16). For Ω ≫ γ their residues tend to 1/4, 1/8 and 1/8. This is the Mollow triplet: a central line of half-width γ/2 and two lines of half-width 3γ/4 at Δ = ±Ω.

7. A reservoir on which the premises can be tested

Model an undriven InGaAs dot as a two-level emitter of bare frequency ω₀ whose exciton displaces longitudinal acoustic (LA) phonons. The modes have frequencies ν_k, annihilation operators b_k and real couplings κ_k. The phonon Hamiltonians for the empty and the occupied dot are

H_g = Σ ħν_k b_k†b_k,
H_e = H_g + ħ(ω₀ − ω_L) + Σ ħκ_k(b_k + b_k†).

Define D = exp(Y) with Y = Σ (κ_k/ν_k)(b_k† − b_k), so that D†b_kD = b_k + κ_k/ν_k. Without a drive the frame frequency is free. Choosing ω_L = ω₀ − Σ κ_k²/ν_k completes the square and gives H_e = D†H_gD.

Let ρ_T be the thermal state of H_g at temperature T. The dot starts in |e⟩ with the phonons in equilibrium under H_e, that is, in D†ρ_T D.

For this single emission, define the spectrum as (γ/2π)⟨W†W⟩ with W = ∫₀^∞ exp(iΔt)σ(t) dt. Splitting the double integral into its two time orderings gives (5) again, now with

G(τ) = γ ∫₀^∞ ⟨σ†(t+τ)σ(t)⟩ dt.

The area is G(0) = γ ∫₀^∞ ρ_ee dt = 1.

8. Keeping the phonons inside the system

Assume (a) and (b) for the photon reservoir, with the decay term of (7), and apply (3) to dot and phonons together. The ee block of their state is exp(−γt)D†ρ_T D, since D†ρ_T D commutes with H_e. Multiplication by σ moves it to the ge block. Such a block X evolves into exp(−γτ/2) exp(−iH_gτ/ħ) X exp(iH_eτ/ħ). Taking the trace, integrating over t and using H_e = D†H_gD gives

G(τ) = exp(−γτ/2) ⟨D(τ)D†⟩_T,

where D(τ) evolves under H_g and the average is taken in ρ_T.

In this Gaussian state, operators P and P′ linear in the b_k and b_k† obey ⟨exp(P)exp(P′)⟩ = exp(⟨P²⟩/2 + ⟨P′²⟩/2 + ⟨PP′⟩). Put P = Y(τ) and P′ = −Y. With Bose occupations n_k,

φ(τ) = −⟨Y(τ)Y⟩_T = Σ (κ_k/ν_k)² [(n_k + 1)exp(−iν_kτ) + n_k exp(iν_kτ)],

G(τ) = exp[−γτ/2 + φ(τ) − φ(0)].  (9)

Assume linear dispersion, a deformation-potential coupling κ_k² ∝ ν_k with a Gaussian form factor, and a three-dimensional mode density ∝ ν². These give

Σ κ_k² δ(ν − ν_k) = αν³ exp(−ν²/ν_c²),

with an assumed strength α and cutoff ν_c. Counting phonon absorption as negative ν, we have φ(τ) = ∫ p(ν)exp(−iντ) dν, where

p(ν) = αν exp(−ν²/ν_c²)/[1 − exp(−ħν/k_BT)].

Expand exp[φ(τ)] in (9) and insert it in (5). With Z = exp[−φ(0)] and the unit-area Lorentzian Λ(Δ) = (γ/2π)/(Δ² + γ²/4),

S(ω) = ZΛ(Δ) + Z ∫ p(ν)Λ(Δ + ν) dν + …  (10)

The term of order m contains Λ convolved with m copies of p. It is non-negative and has area Zφ(0)^m/m!. The zero-phonon line thus has area Z and the phonon sideband has area 1 − Z. Since p(ν)/p(−ν) = exp(ħν/k_BT), the one-phonon term is stronger on the red side.

9. Putting the phonons into the reservoir

Now let the dot alone be the system, with ρ_R = ρ_T. Starting from a product state, the same block evolution acts on ρ_T in place of D†ρ_T D. The two displacement operators then appear in the opposite order, and ⟨D†D(τ)⟩_T = exp[φ(τ)* − φ(0)]. Therefore

d⟨σ†⟩/dτ = [−γ/2 + dφ*/dτ]⟨σ†⟩.  (11)

To obtain the constant generator of (b), replace the bracket by its long-time limit. Because νp(ν) is integrable, dφ*/dτ tends to zero by the Riemann–Lebesgue lemma. Regression then gives

G(τ) = exp(−γτ/2),  S(ω) = Λ(Δ).  (12)

The total area is still 1, but the sideband is missing.

Keeping the time-dependent bracket of (11) while retaining (a) with ρ_R = ρ_T gives the complex conjugate of (9). By (5) this reflects the spectrum about Δ = 0 and puts the stronger wing on the blue side. Thus (b) discards φ(τ), and the choice ρ_R = ρ_T in (a) gives the phonons the equilibrium of the empty dot when they have that of the occupied one.

10. Numbers for the model dot

Take the assumed values α = 0.03 ps², ν_c = 2 ps⁻¹ and γ = 1 ns⁻¹, at T = 4 K. Then

φ(0) = α ∫₀^∞ ν exp(−ν²/ν_c²) coth(ħν/2k_BT) dν = 0.0823.

The areas in (10) are:

Zero-phonon line, Z: 0.9210
One phonon emitted, Z ∫₀^∞ p(ν) dν: 0.0655
One phonon absorbed, Z ∫₀^∞ p(−ν) dν: 0.0103
Two or more phonons, 1 − Z − Zφ(0): 0.0032

At 1 meV below the line, the one-phonon term of (10) is 360 times the regression result (12). At the same distance above the line it is 20 times that result. The remaining terms are non-negative, so both ratios are lower bounds for the full spectrum. Regression on the dot alone assigns all the emission to the zero-phonon line, whereas the model dot emits 7.9% of its photons into the phonon sideband.